**Barrier error from four images, with and without forces**

For the profile \(E(s)=E_b\sin^2(\pi s/L)\), with barrier \(E_b=1\) eV, arc length \(s\) and hop length \(L=0.28\) nm, the highest of four evenly spaced interior images underestimates the barrier by 95.5 meV. A piecewise cubic matching energies and tangential forces underestimates it by 3.16 meV. The program builds the interpolant from sampled energies and finite-difference forces, and asserts that its errors agree with the closed formulas. It also asserts the sign and bounds of the remainder, and convergence orders close to two for the highest image and four for the cubic. A cubic spline through the energies, clamped to the exact zero slopes at the two ends, has an error of 4.70 meV on this profile, but 21.65 meV on a sharper one, where the force-based cubic has 7.83 meV. The spline's errors depend on that choice of end condition. Opposite force errors of 0.5 eV/nm at the two central images shift the estimated barrier by 7.00 meV. Further assertions cover the quantum rate factor and the barrier lowering by a uniform field parallel to a straight path, which the output gives as 1.0472 at 400 K and 27.84 meV at 1 MV/cm for a vacancy of charge \(+2e\).

## Numerical verification

```python
# Result under test: for E(s) = Eb*sin(pi*s/L)^2 with four evenly spaced
# interior images, the highest image misses the barrier by about 95 meV,
# while a piecewise cubic matching energies and forces misses by about 3 meV.
# s: arc length (nm); L: hop length (nm); Eb: barrier (eV);
# force = -dE/ds (eV/nm); h: image spacing (nm); u = pi*h/(2*L).
# shape: weight of an added second harmonic that leaves E(L/2) unchanged.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicHermiteSpline, CubicSpline
from scipy.optimize import minimize_scalar

Eb = 1.0
L = 0.28
temperature = 400.0
kT = const.k * temperature / const.e
dense_s = np.linspace(0.0, L, 20001)


def energy(s, shape=0.0):
    x = np.asarray(s) / L
    return Eb * (np.sin(np.pi * x)**2 + shape * np.sin(2*np.pi*x)**2)


def force(s, shape=0.0):
    step = 1e-5 * L
    return -(energy(s + step, shape) - energy(s - step, shape)) / (2*step)


def barrier_errors(n_images, shape=0.0):
    """True barrier minus: highest image, force cubic, clamped spline."""
    s = np.linspace(0.0, L, n_images + 2)
    e = energy(s, shape)
    true_top = energy(dense_s, shape).max()
    with_force = CubicHermiteSpline(s, e, -force(s, shape))
    energy_only = CubicSpline(s, e, bc_type="clamped")
    return np.array([true_top - e.max(),
                     true_top - with_force(dense_s).max(),
                     true_top - energy_only(dense_s).max()])


# Main result: constructed interpolant against the closed expressions.
nodes = np.linspace(0.0, L, 6)
node_energy = energy(nodes)
node_force = force(nodes)
h = nodes[1] - nodes[0]
u = np.pi * h / (2*L)
direct_error, cubic_error, spline_error = barrier_errors(4)
assert abs(direct_error - Eb*np.sin(u)**2) < 1e-10
assert abs(cubic_error - Eb*(np.sin(u)**2 - u*np.sin(2*u)/2)) < 1e-8
assert 0.095 < direct_error < 0.096
assert 0.003 < cubic_error < 0.0033

# The midpoint rule, position of the maximum, and vanishing cubic term.
cubic = CubicHermiteSpline(nodes, node_energy, -node_force)
mean_energy = (node_energy[2] + node_energy[3]) / 2
force_gain = h * (node_force[3] - node_force[2]) / 8
assert abs(cubic(L/2) - mean_energy - force_gain) < 1e-10
assert abs(dense_s[np.argmax(cubic(dense_s))] - L/2) < 1e-6
assert abs(cubic.c[0, 2] * h**3) < 1e-8
outer = dense_s[dense_s <= nodes[2]]
assert np.all(np.diff(cubic(outer)) > 0)

# Sign and size of the remainder in the central interval.
inside = np.linspace(nodes[2], nodes[3], 201)[10:-10]
assert np.all(energy(inside) - cubic(inside) > 0)
fourth_top = 8*np.pi**4*Eb/L**4
upper_bound = fourth_top*h**4/384
lower_bound = upper_bound*abs(np.cos(2*np.pi*nodes[2]/L))
assert lower_bound < cubic_error < upper_bound

# Convergence orders and the leading coefficient.
coarse, fine = barrier_errors(4), barrier_errors(14)
orders = np.log(coarse[:2]/fine[:2])/np.log(3.0)
assert np.all(np.abs(orders - np.array([2.0, 4.0])) < 0.05)
u_small = np.pi/50
leading_ratio = barrier_errors(24)[1]/(Eb*u_small**4/3)
assert abs(leading_ratio - 1) < 0.003
odd_errors = barrier_errors(5)
assert abs(odd_errors[0]) < 1e-12 and abs(odd_errors[1]) < 1e-8

# Benefit of forces for one sharper and one broader profile, same barrier.
sharp = barrier_errors(4, -0.1)
broad = barrier_errors(4, 0.1)
for shape, errors in ((-0.1, sharp), (0.1, broad)):
    assert abs(energy(dense_s, shape).max() - Eb) < 1e-12
    assert abs(errors[1]) < abs(errors[2])/2
assert cubic_error < spline_error < 0.006

# Opposite force errors at the two central images.
force_residual = 0.5
bad_force = node_force.copy()
bad_force[2] -= force_residual
bad_force[3] += force_residual
bad_cubic = CubicHermiteSpline(nodes, node_energy, -bad_force)
residual_shift = bad_cubic(dense_s).max() - cubic(dense_s).max()
assert abs(residual_shift - h*force_residual/4) < 1e-9

# Oxygen motion: curvature, attempt frequency and classical hop rate.
step = 1e-4*L
curvature = float((energy(step) - 2*energy(0.0) + energy(-step))/step**2)
assert abs(curvature/(2*np.pi**2*Eb/L**2) - 1) < 1e-5
oxygen_mass_u = 16.0
mass = oxygen_mass_u*const.atomic_mass
omega = np.sqrt(curvature*const.e/1e-18/mass)
attempt = omega/(2*np.pi)
rate = attempt*np.exp(-Eb/kT)
direct_factor = np.exp(direct_error/kT)
cubic_factor = np.exp(cubic_error/kT)

# Quantum correction: level sum in the well, thermal transmission at the top.
quantum = const.hbar*omega/const.e
x = quantum/kT
well_sum = np.exp(-x*(np.arange(400) + 0.5)).sum()
well_factor = (1/x)/well_sum
top_factor = quad(lambda y: x*np.exp(-x*y)/(1 + np.exp(-2*np.pi*y)),
                  -20, 60, points=[0], limit=200)[0]
quantum_factor = well_factor*top_factor
assert abs(quantum_factor - np.sinh(x/2)/np.sin(x/2)) < 1e-7
quantum_shift = kT*np.log(quantum_factor)

# Field lowering for a doubly charged vacancy on a straight path parallel
# to a uniform field; V/nm equals 10 MV/cm.
field_MV_cm = 1.0
charge_number = 2
tilt = charge_number*field_MV_cm/10


def tilted(s):
    return float(energy(s)) - tilt*s


options = {"xatol": 1e-11}
well = minimize_scalar(tilted, bounds=(-L/4, L/4), method="bounded",
                       options=options)
top = minimize_scalar(lambda s: -tilted(s), bounds=(L/4, 3*L/4),
                      method="bounded", options=options)
field_lowering = Eb - (-top.fun - well.fun)
assert abs(field_lowering - (tilt*L/2 - tilt**2/curvature)) < 1e-6

print(f"True barrier: {Eb:.3f} eV; hop length: {L:.3f} nm")
print(f"Image spacing: {h:.4f} nm; u: {u:.6f} rad")
for i in range(1, 5):
    print(f"Image {i}: s = {nodes[i]:.3f} nm, E = {node_energy[i]:.6f} eV, "
          f"F = {node_force[i]:+.4f} eV/nm")
print(f"Highest-image barrier: {node_energy.max():.6f} eV")
print(f"Midpoint gain from forces: {1000*force_gain:.3f} meV")
print(f"Force-cubic barrier: {cubic(dense_s).max():.6f} eV")
print(f"Highest-image error: {1000*direct_error:.3f} meV")
print(f"Force-cubic error: {1000*cubic_error:.3f} meV")
print(f"Error reduction factor: {direct_error/cubic_error:.1f}")
print(f"Leading estimate u^4/3: {1000*Eb*u**4/3:.3f} meV")
print(f"Remainder bounds: {1000*lower_bound:.3f} to "
      f"{1000*upper_bound:.3f} meV")
print(f"Observed orders, direct and cubic: {orders[0]:.3f}, {orders[1]:.3f}")
for n in (2, 4, 6, 8):
    errors = 1000*barrier_errors(n)
    print(f"{n} images: direct error {errors[0]:.3f} meV, "
          f"force-cubic error {errors[1]:.3f} meV")
print(f"5 images: direct error {1000*abs(odd_errors[0]):.3f} meV")
print("Shape errors below are true minus estimated barrier")
for label, errors in (("c = 0", coarse), ("c = -0.1", sharp),
                      ("c = +0.1", broad)):
    print(f"{label}: direct {1000*errors[0]:.2f}, force cubic "
          f"{1000*errors[1]:.2f}, energy spline {1000*errors[2]:.2f} meV")
print(f"Force residual: {force_residual:.2f} eV/nm; "
      f"barrier shift: {1000*residual_shift:.2f} meV")
print(f"Temperature: {temperature:.0f} K; kT: {1000*kT:.3f} meV")
print(f"Oxygen mass: {oxygen_mass_u:.1f} u")
print(f"Well curvature: {curvature:.2f} eV/nm^2")
print(f"Attempt frequency: {attempt/1e12:.3f} THz")
print(f"Classical hop rate at true barrier: {rate:.3f} 1/s")
print(f"Rate overestimate from highest image: factor {direct_factor:.2f}")
print(f"Rate overestimate from force cubic at exact attempt frequency: factor {cubic_factor:.3f}")
print(f"Vibrational quantum: {1000*quantum:.2f} meV")
print(f"Well quantization rate factor: {well_factor:.4f}")
print(f"Tunnelling rate factor: {top_factor:.4f}")
print(f"Combined quantum rate factor: {quantum_factor:.4f}")
print(f"Equivalent quantum barrier lowering: {1000*quantum_shift:.2f} meV")
print(f"Field: {field_MV_cm:.1f} MV/cm; vacancy charge: +{charge_number} e")
print(f"Field barrier lowering: {1000*field_lowering:.2f} meV")
print("PASS")
```

It prints:

```
True barrier: 1.000 eV; hop length: 0.280 nm
Image spacing: 0.0560 nm; u: 0.314159 rad
Image 1: s = 0.056 nm, E = 0.345492 eV, F = -10.6708 eV/nm
Image 2: s = 0.112 nm, E = 0.904508 eV, F = -6.5949 eV/nm
Image 3: s = 0.168 nm, E = 0.904508 eV, F = +6.5949 eV/nm
Image 4: s = 0.224 nm, E = 0.345492 eV, F = +10.6708 eV/nm
Highest-image barrier: 0.904508 eV
Midpoint gain from forces: 92.329 meV
Force-cubic barrier: 0.996838 eV
Highest-image error: 95.492 meV
Force-cubic error: 3.162 meV
Error reduction factor: 30.2
Leading estimate u^4/3: 3.247 meV
Remainder bounds: 2.627 to 3.247 meV
Observed orders, direct and cubic: 1.973, 3.979
2 images: direct error 250.000 meV, force-cubic error 23.275 meV
4 images: direct error 95.492 meV, force-cubic error 3.162 meV
6 images: direct error 49.516 meV, force-cubic error 0.834 meV
8 images: direct error 30.154 meV, force-cubic error 0.307 meV
5 images: direct error 0.000 meV
Shape errors below are true minus estimated barrier
c = 0: direct 95.49, force cubic 3.16, energy spline 4.70 meV
c = -0.1: direct 130.04, force cubic 7.83, energy spline 21.65 meV
c = +0.1: direct 60.94, force cubic -1.51, energy spline -12.24 meV
Force residual: 0.50 eV/nm; barrier shift: 7.00 meV
Temperature: 400 K; kT: 34.469 meV
Oxygen mass: 16.0 u
Well curvature: 251.78 eV/nm^2
Attempt frequency: 6.202 THz
Classical hop rate at true barrier: 1.560 1/s
Rate overestimate from highest image: factor 15.96
Rate overestimate from force cubic at exact attempt frequency: factor 1.096
Vibrational quantum: 25.65 meV
Well quantization rate factor: 1.0232
Tunnelling rate factor: 1.0234
Combined quantum rate factor: 1.0472
Equivalent quantum barrier lowering: 1.59 meV
Field: 1.0 MV/cm; vacancy charge: +2 e
Field barrier lowering: 27.84 meV
PASS
```
